Square-root electron density beside a coplanar gate

**The decision at stake**

A calculation of transport near a gated electron gas needs a density at the edge of the gas. One may end the gas at a hard wall with its bulk density, or let the density rise gradually from zero. The choice also sets how far the computational region must extend before bulk conditions can be imposed. Electrostatics answers both questions: the density rises as a square root, then approaches its bulk value slowly, reaching 90% about four strip widths from the gas edge and 99% only after about fifty.

**Model and conventions**

All charge lies in the plane z = 0, and nothing varies along y. The permittivity is ε₁ above the plane and ε₂ below it, with mean

κ = (ε₁ + ε₂)/2.

In the plane there are three regions:

- the gate, x < −l, at potential −V, with V > 0;
- the depleted strip, |x| < l, with bare positive background of number density n₀;
- the electron gas, x > l, at potential zero, with electron density n(x) over the same background.

The origin is the middle of the strip. The gate edge is fixed in the device, while the gas edge, and hence l, must be found.

Atomic units are used in the algebra, so an electron has charge −1 and potential energy −φ. The voltage V is counted from the state in which the gas has uniform density n₀, and φ is the change of potential from that state. Contact potentials then drop out, provided that all other charges, such as those on a free surface, stay frozen when the gate voltage changes.

Treating the gas as a perfect conductor means that φ is constant throughout it. Kinetic energy, exchange and correlation are thereby neglected.

**From charge to a boundary-value problem**

Let ρ(x) be the net charge per unit area in the plane: n₀ − n in the gas, n₀ in the strip, and an unknown negative value on the gate. Gauss's law across the plane reads

ε₁E_z(0⁺) − ε₂E_z(0⁻) = 4πρ.

An even potential, φ(x,z) = φ(x,−z), satisfies Laplace's equation on both sides and is continuous. Its normal field obeys E_z(0⁻) = −E_z(0⁺), so

(ε₁ + ε₂)E_z(0⁺) = 4πρ, or E_z(0⁺) = 2πρ/κ.

Unequal permittivities therefore enter through their mean alone. Define the field scale

A = 2πn₀/κ.

In the upper half-plane, let ζ = x + iz and

F(ζ) = E_x − iE_z.

The equations ∂E_x/∂x + ∂E_z/∂z = 0 and ∂E_x/∂z = ∂E_z/∂x are the Cauchy–Riemann conditions for F, so F is analytic for z > 0. On the real axis,

Re F = 0 for |x| > l, because the conductors are equipotentials;
Im F = −A for |x| < l, because the strip carries charge n₀.

**Solving for the field**

Take R(ζ) = √(ζ² − l²), with the branch that behaves as ζ at infinity. Approached from above, its boundary values are

R = √(x² − l²) for x > l,
R = i√(l² − x²) for |x| < l,
R = −√(x² − l²) for x < −l.

Now form

H(ζ) = (F + iA)R/i.

On the conductors F + iA = i(A − E_z), so H = (A − E_z)R, which is real. On the strip F + iA = E_x, so H = E_x√(l² − x²), also real. Since H is real along the whole axis, reflection continues it analytically into the lower half-plane, with x = ±l as the possible exceptions.

The charge near each edge must be integrable, so F diverges there more weakly than 1/|ζ ∓ l|. The factor R vanishes as the square root of that distance. Hence H diverges more weakly than |ζ ∓ l|^(−1/2), which is too weak for a pole, and the two points are removable. At infinity F → 0 and R → ζ, so H grows as Aζ. An entire function with this growth is a linear polynomial:

H = A(ζ + b), with b real.

Therefore

F = −iA + iA(ζ + b)/R.

On the strip, the factor i in R cancels the i in the numerator, and the real part is

E_x = A(x + b)/√(l² − x²).

The potential rises by V from gate to gas. Since E_x = −∂φ/∂x,

V = −∫E_x dx = −A∫(x + b)/√(l² − x²) dx, from −l to l.

The term in x is odd and integrates to zero; the term in b gives πb. Thus V = −πAb, or

b = −λ, where λ = V/(πA).

In the gas, E_z = −Im F = A − A(x − λ)/√(x² − l²). Setting this equal to 2π(n₀ − n)/κ = A(1 − n/n₀) gives

n(x) = n₀(x − λ)/√(x² − l²).

This holds for any imposed l. The equilibrium position of the edge has not yet been used.

**What fixes the edge**

At a small distance δ outside the gas edge, x = l − δ and l² − x² ≈ 2lδ, so

E_x ≈ A(l − λ)/√(2lδ).

If λ < l, the strip is too wide for its voltage. The field points towards +x, and the force on an electron, −E_x, pulls it out of the gas into the strip. The edge advances.

If λ > l, the strip is too narrow. The formula for n is then negative between x = l and x = λ, which no electron density can be. The edge must retreat.

Both tendencies drive the edge towards λ = l. The numerator becomes x − l, and with x² − l² = (x − l)(x + l),

n(x) = n₀√[(x − l)/(x + l)], x > l.

The condition l = V/(πA), with A = 2πn₀/κ, gives

l = κV/(2π²n₀).

In terms of the distance s = x − l from the gas edge,

n = n₀√[s/(s + 2l)].

A direct boundary-element solution tested the edge argument. With the gap held fixed and the voltage set to 0.8 and then 1.2 times its equilibrium value, the density followed n₀(x − λ)/√(x² − l²) to within 0.01n₀, for s between 0.01 and 30 strip widths. At the lower voltage the potential just outside the edge attracted electrons; at the higher one the density at the edge was negative.

**Near and far limits**

For s ≪ 2l,

n ≈ n₀√(s/2l).

This is the square-root law proper. It exceeds the full profile by the factor √(1 + s/2l).

For x ≫ l, expanding (1 − l/x)^(1/2)(1 + l/x)^(−1/2) to first order gives

n ≈ n₀(1 − l/x).

The tail has a simple meaning. Seen from afar, the strip is a thin slit between two half-planes at a potential difference V. The field lines are semicircles of length πx, so the field is V/(πx) = Al/x. By Gauss's law it requires a missing density n₀l/x.

So slow a tail has a consequence for charge counting. The number of electrons missing from the gas between l and X, per unit length of edge, is

N = n₀∫[1 − (x − l)/√(x² − l²)] dx
= n₀[X − l − √(X² − l²) + l arcosh(X/l)].

For X ≫ l, √(X² − l²) → X and arcosh(X/l) → ln(2X/l), so

N ≈ n₀l[ln(2X/l) − 1].

This grows without limit as X increases. In a device the logarithm is cut off by the size of the gas or by the next conductor, so the gate capacitance depends on that surrounding geometry.

To find where the density reaches a fraction r of n₀, square the profile: r²(s + 2l) = s. Hence

s = 2l r²/(1 − r²).

**Potential in the strip**

With λ = l, the strip field becomes

E_x = −A(l − x)/√(l² − x²) = −A√[(l − x)/(l + x)].

It vanishes at the gas edge and diverges at the gate edge. Integrating −E_x from the gate gives the potential above that of the gate:

φ(x) + V = A[l(arcsin(x/l) + π/2) + √(l² − x²)].

At x = l this equals πAl = V, as required. Just outside the gas, at distance s, the electron energy is

U(s) ≈ A∫√(u/2l) du, from 0 to s,
= (2/3)A s^(3/2)/√(2l).

The confining wall is therefore soft: both its height and its slope start from zero.

**Worked example**

Consider round parameters in the regime of a gated GaAs/AlGaAs heterostructure at liquid-helium temperature: n₀ = 2×10¹¹ cm⁻², permittivity 12.9 below and 1.0 above, and V = 2 V. Then

κ = (12.9 + 1.0)/2 = 6.95.

In SI units the field scale is

A = en₀/(2ε₀κ) = 0.0260 MV/cm = 0.00260 V/nm.

The half-width follows as

l = V/(πA) = 2/(π × 0.00260) nm ≈ 245 nm, or about 4620 bohr.

The strip is 2l = 489 nm wide. At s = 100 nm,

n/n₀ = √[100/(100 + 489)] = 0.412.

The pure square-root law gives 0.452 there, about 10% above the full profile; at 10 nm it is 1% above. Half the bulk density is reached at s = 489 × 0.25/0.75 = 163 nm, and nine tenths at about 2.1 μm. At 1000 nm the density is still 18% below n₀. A hard wall with bulk density would misrepresent the first micrometre, and a computational region ending there should not be given bulk density at its boundary.

Dropping the field in air, with V and n₀ held fixed, replaces κ by 12.9/2 and gives 454 nm, 7% less than the full coplanar result.

Two independent calculations support these numbers. Summing the Coulomb fields of the derived charge at x = 1.2l, 2l and 5l left an in-plane field below 10⁻¹¹A in the gas. The boundary-element solution, given a gap of 489 nm, required 2.000 V for the edge singularity to vanish. Its profile differed from the formula by at most 10⁻⁴n₀ for s between 0.01 and 30 strip widths. Further values are in the numerical output.

**How sharp is the electrostatic edge?**

A perfect conductor has no internal energy cost. Three energy balances estimate where this idealization fails near the edge. Each compares a neglected energy with U(s); they give length scales, not a corrected profile.

*Fermi pressure.* With two spin states and effective mass m, the bulk Fermi energy is E_F = πn₀/m. For m = 0.067 it is 7.15 meV. At distance s inside the edge, the local value is about E_F√(s/2l). Equating this to U(s) cancels the factor √(2l):

E_F s^(1/2) = (2/3)A s^(3/2), so s = 3E_F/(2A) = 4.1 nm.

Relative to the strip width, s/2l = 3E_F/(4Al) = 3πE_F/(4V). The conductor model thus requires V, as an energy, to be much larger than E_F.

*Zero-point motion.* Confinement within s costs about 1/(2ms²). Equating this to U(s) gives

s^(7/2) = 3√(2l)/(4mA), so s ≈ 13 nm.

*Temperature.* At 4 K the thermal energy T is 0.345 meV. Equating it to U(s) gives

s^(3/2) = 3T√(2l)/(2A), so s ≈ 2.7 nm.

All three lengths are small beside 489 nm, but they fix only orders of magnitude. In a coplanar Thomas–Fermi solution that adds Fermi pressure alone, the edge moves about 7 nm into the strip. The density 10 nm from the ideal edge then rises from 0.142n₀ to about 0.16n₀, while at 100 nm it changes by less than 1%. The discreteness of charge is coarser: the mean spacing n₀^(−1/2) is 22 nm in the bulk. At s = 10 nm, where n/n₀ = 0.142, the spacing is 22.4/√0.142 ≈ 59 nm, greater than the distance to the edge. The smooth profile there is at best an average along the edge, not a local density seen by each electron.

The interaction parameter r_s, the radius of the disc holding one electron in units of the effective Bohr radius, is 1.24 in the bulk if the semiconductor's permittivity of 12.9 is used, as suits a buried gas. For a strictly coplanar gas κ takes its place, and r_s is about 2.3. In both cases it grows as n^(−1/2). Exchange and correlation are then not small beside the Fermi energy, and near the edge they gain in relative weight. Their effect on the profile has not been calculated here.

**The gate edge**

At distance t from the gate, the in-plane field in the strip changes by A√[(2l − t)/t] when V is applied. Any built-in field of the reference state adds to this change; it is left out here and in the tunnelling estimate below. The change is 0.18 MV/cm at 10 nm, against a mean of 0.041 MV/cm across the strip. Setting it equal to a breakdown field E_b and squaring gives

t = 2l/[1 + (E_b/A)²].

For a rough E_b = 0.4 MV/cm, t = 2.1 nm. The potential changes by only 0.17 V across this distance, far less than the band gap, so exceeding a bulk breakdown field there does not imply avalanche breakdown. This small zone belongs to the infinitely thin, sharp gate edge of the model; the thickness and rounding of a real edge would control the field there.

Electrons might also tunnel from the gate into the strip. For a rough barrier Φ = 0.7 eV, the potential above the gate, φ + V, reaches Φ after 38 nm. The semiclassical exponent along the plane,

2∫√(2m[Φ − (φ + V)]) dx,

taken from the gate to that point, is about 45, so tunnelling over this path is negligible within this estimate. The probability itself depends too strongly on the rough barrier to be quoted. Barrier lowering by image charge and tunnelling through defects are left out.

**Comparison with a surface-gated heterostructure**

The parameters above are round values chosen to represent a GaAs/AlGaAs device. The assumption such a device plainly breaks is coplanarity: its gate lies on the surface and its gas some tens of nanometres below. With the gas placed 60 nm deep, and with n₀, V and the permittivities unchanged, the boundary-element solution gives a horizontal distance of 523 nm between gate edge and gas edge. This is 7% more than the coplanar 489 nm. The density 100 nm from the gas edge changes more, from 0.41n₀ to 0.49n₀, a rise of about 20%.

The sign of the width change may seem surprising. Depleting the gas under a wide gate already takes 4πn₀d/ε₂ = 0.168 V at depth d = 60 nm, which by itself suggests a narrower strip. The full solution nevertheless gives a wider one; the cause has not been isolated here. A different limit, in which gate and gas are coplanar and both deeply buried, follows from the formula: κ becomes 12.9, and the strip widens to 489 × 12.9/6.95 ≈ 908 nm.

Two further conditions matter in use. The surface charge must stay frozen; if it responds to the gate, the boundary condition beside the gate changes, and the shift has not been sized here. The gate edge must also be isolated. Because the tail falls only as l/x, even a distant second gate alters the profile. With an equal coplanar gate at the same voltage, its edge ten strip widths from that of the first, the density 100 nm from the gas edge falls from 0.41n₀ to 0.38n₀. For closer gates the change is larger, and the field must be solved for both gates together. For a single, nearly coplanar gate with frozen surface charge and V well above the Fermi energy, the formula gives a starting estimate of the strip width and the density. In relative terms, the density is least reliable close to the gas edge. With the gas 60 nm deep, the formula is about a quarter too low at 10 nm from the edge, and still 5% too low at 500 nm. The edge lengths estimated above set a further limit.

Table of computed values

```
Sheet density n0: 2.00e+11 cm^-2
Permittivity below, above: 12.9, 1.0
Mean permittivity kappa: 6.95
Gate voltage magnitude V: 2.00 V
Field scale A: 0.0260 MV/cm
Half-width l: 244.5 nm = 4621 bohr
Strip width 2l: 489.0 nm
Strip width if air side neglected: 453.8 nm
n/n0 at 10 nm from gas edge: 0.1416
n/n0 at 50 nm from gas edge: 0.3046
n/n0 at 100 nm from gas edge: 0.4120
n/n0 at 200 nm from gas edge: 0.5388
n/n0 at 500 nm from gas edge: 0.7110
n/n0 at 1000 nm from gas edge: 0.8195
Edge law sqrt(s/2l) at 10 nm: 0.1430
Edge law sqrt(s/2l) at 100 nm: 0.4522
Distance where n/n0 = 0.5: 163.0 nm
Distance where n/n0 = 0.9: 2084.8 nm
Mean field across strip: 0.0409 MV/cm
Field 10 nm from gate edge: 0.180 MV/cm
Integrated strip voltage / (A l): 3.141593
Largest summed field on gas / A: 1.8e-12
Boundary-element voltage for 2l: 2.0000 V
Largest profile difference / n0: 9.7e-05
Gas depth in surface-gate check: 60 nm
Depletion threshold under gate: 0.168 V
Strip width with this depth: 523.1 nm
Width change due to depth: 7.0 %
n/n0 at 100 nm with this depth: 0.4934
Effective mass: 0.067 electron masses
Fermi energy at n0: 7.15 meV
Fermi-pressure edge length: 4.1 nm
Zero-point edge length: 12.7 nm
Temperature: 4.0 K
Thermal energy: 0.345 meV
Thermal edge length: 2.7 nm
Mean charge spacing: 22.4 nm
Interaction parameter r_s: 1.24
Rough breakdown field: 0.4 MV/cm
Zone above it at gate edge: 2.06 nm
Rough gate barrier: 0.7 eV
Tunnelling distance at gate: 37.9 nm
Tunnelling exponent: 44.6
Tunnelling probability: 4.2e-20
```
